# Contour subspace eigensolvers: the trapezoidal filter and its convergence rate

Inside one step of a self-consistent Kohn–Sham calculation the Hamiltonian matrix $H$ is fixed, and the eigenvectors in an energy window are needed. A contour eigensolver obtains them from linear systems at a few complex energies, which can be solved independently of one another. This problem derives how fast such a solver converges and applies the result to disilane, a precursor gas for silicon deposition.

**Setting.** $H$ is Hermitian, the overlap matrix $S$ is Hermitian and positive definite, and

$$H u_i = E_i S u_i,\qquad u_i^\dagger S u_j=\delta_{ij}.$$

Lengths and angles of vectors are measured with $S$, so $\|v\|^2=v^\dagger S v$. The window is cut out by a circle with real centre $c$ and radius $r$, and $x_i=(E_i-c)/r$ is the scaled energy. Levels with $|x_i|<1$ are inside. Linear solves are exact until part (g).

## (a) The filter

*The projector onto the levels inside the circle is $P=\frac{1}{2\pi i}\oint (zS-H)^{-1}S\,dz$. Replace the integral by the trapezoidal rule with nodes $z_j=c+r\zeta_j$, $\zeta_j=e^{2\pi i(j+1/2)/N}$, $j=0,\dots,N-1$. By what factor does the resulting matrix $F$ multiply $u_i$?*

**Solution.** On the circle $z=c+re^{i\theta}$, so $dz=ire^{i\theta}d\theta$, and the factor $i$ cancels:

$$P=\frac{1}{2\pi}\int_0^{2\pi} re^{i\theta}(zS-H)^{-1}S\,d\theta .$$

The trapezoidal rule on a period gives each node the weight $2\pi/N$:

$$F=\frac1N\sum_{j} r\zeta_j\,(z_jS-H)^{-1}S .$$

Since $(zS-H)u_i=(z-E_i)Su_i$, we have $(zS-H)^{-1}Su_i=u_i/(z-E_i)$. With $z_j-E_i=r(\zeta_j-x_i)$ the radius cancels, and $Fu_i=f(x_i)u_i$ with

$$f(x)=\frac1N\sum_j\frac{\zeta_j}{\zeta_j-x}.$$

To sum this, note that $\zeta_j^N=e^{2\pi i(j+1/2)}=-1$. The nodes are therefore the $N$ simple roots of $p(x)=x^N+1$, and partial fractions give

$$\frac1{p(x)}=\sum_j\frac{1}{p'(\zeta_j)(x-\zeta_j)},\qquad p'(\zeta_j)=N\zeta_j^{N-1}=\frac{N\zeta_j^N}{\zeta_j}=-\frac{N}{\zeta_j}.$$

Each term is $-\zeta_j/[N(x-\zeta_j)]=\zeta_j/[N(\zeta_j-x)]$, which is the summand of $f$. Hence

$$\boxed{f(x)=\frac{1}{1+x^N}}$$

for every $x$ that is not a node, inside or outside the circle. The ideal step function is approached as $1-x^N$ deep inside and as $x^{-N}$ far outside.

## (b) Parity, the half-step shift and real matrices

*Which $N$ are suitable for real energies? What changes if the nodes are not shifted? How many solves are needed when $H$ and $S$ are real?*

**Solution.** For odd $N$ the equation $x^N=-1$ has the real root $x=-1$: a node sits on the real axis at the lower window edge. For even $N$ there is no real root, $f$ is positive, and it decreases with $|x|$, passing through $f(\pm1)=\tfrac12$. From here on $N$ is even.

The shifted nodes nearest the real axis have $|\mathrm{Im}\,\zeta|=\sin(\pi/N)$. In an $S$-orthonormal basis the resolvent at a node therefore has norm at most $1/[r\sin(\pi/N)]$, wherever the levels lie.

Unshifted nodes satisfy $\zeta_j^N=1$. With $p=x^N-1$ and $p'(\zeta_j)=N/\zeta_j$, the same steps give

$$\frac{1}{x^N-1}=\sum_j\frac{\zeta_j}{N(x-\zeta_j)}\quad\Rightarrow\quad \frac1N\sum_j\frac{\zeta_j}{\zeta_j-x}=\frac{1}{1-x^N}.$$

For even $N$ this has poles at both window edges. For $N=8$ it equals $12.94$ at $x=0.99$ and $-12.07$ at $x=1.01$, but only $1$ at $x=0$. An unwanted level just outside is then amplified about twelve times more than a wanted one near the centre, and can displace it from a subspace of limited dimension. If both edges lie in wide gaps, the unshifted rule also works.

For real $H$, $S$ and a real block $Y$, the solution at $\bar z_j$ is the complex conjugate of that at $z_j$. The nodes come in conjugate pairs, so

$$FY=\frac2N\,\mathrm{Re}\sum_{\mathrm{Im}\,\zeta_j>0} r\zeta_j(z_jS-H)^{-1}SY,$$

which takes $N/2$ block solves.

## (c) Convergence of the subspace

*Start from a block $Y$ of $m$ vectors and apply $F$ repeatedly, orthonormalizing when convenient. How fast does a wanted $u_i$ enter the subspace?*

**Solution.** Order the levels by increasing $|x|$, so that $f_1\ge f_2\ge\dots$. Let $U_1$ hold the first $m$ eigenvectors and $U_2$ the rest, with diagonal matrices $f_{(1)}$ and $f_{(2)}$ of filter values. Expand the start as $Y=U_1A+U_2B$ and assume that $A=U_1^\dagger SY$ is invertible, which holds for a generic start. Then

$$F^kY=U_1f_{(1)}^kA+U_2f_{(2)}^kB .$$

Orthonormalization does not change the span, and neither does multiplication from the right by the invertible matrix $A^{-1}f_{(1)}^{-k}$. The subspace is thus spanned by the columns of

$$V=U_1+U_2G,\qquad G_{li}=\left(\frac{f_l}{f_i}\right)^kW_{li},\qquad W=BA^{-1}.$$

The distance $s_i$ of $u_i$ from this span follows from the orthogonal projector $V(V^\dagger SV)^{-1}V^\dagger S$. Here $V^\dagger SV=1+G^\dagger G$, and $V^\dagger Su_i$ is the $i$th unit vector, so

$$s_i^2=1-\left[(1+G^\dagger G)^{-1}\right]_{ii}=\left[G^\dagger G(1+G^\dagger G)^{-1}\right]_{ii}.$$

From $(1+GG^\dagger)G=G(1+G^\dagger G)$ it follows that $G(1+G^\dagger G)^{-1}=(1+GG^\dagger)^{-1}G$. With $g_i$ the $i$th column of $G$,

$$s_i^2=g_i^\dagger(1+GG^\dagger)^{-1}g_i\le|g_i|^2 .$$

Every $l>m$ has $f_l\le f_{m+1}$, so each iteration reduces $|g_i|$ at least by the factor

$$\boxed{q_i=\frac{f_{m+1}}{f_i}=\frac{1+x_i^N}{1+x_{m+1}^N}}$$

This is also the asymptotic rate of $s_i$ if $u_i$ has a nonzero starting coefficient $W_{li}$ on a level with $f_l=f_{m+1}$: all $f_l/f_j$ in $G$ are at most one, so $G$ stays bounded and $(1+GG^\dagger)^{-1}$ cannot change the exponent.

The filter alone therefore does not fix the convergence. What counts is the ratio of two of its values, and the second depends on the subspace dimension. The wanted $f_i$ need not equal one, because a common factor in all filter values cancels in $q_i$. A smaller $f_i$ at fixed $f_{m+1}$ does slow the convergence, but for a level inside the circle $f_i>\tfrac12$, so $q_i$ is less than twice $f_{m+1}$. Convergence requires $f_i>f_{m+1}$, so $m$ must be at least the number of levels inside if all of them are wanted.

## (d) Convergence of the energies

*Let $m$ equal the number of wanted levels. Approximate energies (Ritz values) come from diagonalizing $H$ within the subspace. How does their error decrease?*

**Solution.** Let $\mathcal E_1$ and $\mathcal E_2$ be the diagonal matrices of kept and remaining energies, and $M=G^\dagger G$. In the basis $V$ the projected Hamiltonian is $\mathcal E_1+G^\dagger\mathcal E_2G$ and the overlap is $1+M$. The Ritz values $\theta_i$ are the eigenvalues of $(1+M)^{-1/2}(\mathcal E_1+G^\dagger\mathcal E_2G)(1+M)^{-1/2}$. This Hermitian matrix differs from $\mathcal E_1$ by terms quadratic in $G$, so every Ritz error is of second order in $G$. For the sum, the cyclic property of the trace gives

$$\sum_i(\theta_i-E_i)=\mathrm{Tr}\left[(1+M)^{-1}\left(\mathcal E_1+G^\dagger\mathcal E_2G-(1+M)\mathcal E_1\right)\right].$$

The two bare $\mathcal E_1$ cancel. To leading order $(1+M)^{-1}\to1$, and

$$\sum_i(\theta_i-E_i)\simeq\sum_{l>m}\sum_{i\le m}(E_l-E_i)|G_{li}|^2 .$$

Each term shrinks per iteration by at least $q_i^2$. With $q$ the factor of the slowest wanted level, energy errors decrease asymptotically as $q^{2k}$ or faster.

## (e) Nodes, window edges and radius

*Let the wanted levels lie inside and $|x_{m+1}|>1$. What do more nodes buy? What happens when levels crowd the edge? How does $q$ depend on $r$ at fixed $c$?*

**Solution.** Put $X=|x_{m+1}|^N$. Since $0\le x_i^N\le1$,

$$\frac1{1+X}\le q_i\le\frac2{1+X}.$$

For real matrices, one decimal digit in the subspace costs $(N/2)/\log_{10}(1/q)$ block solves. When $X\gg1$, $\log_{10}(1/q)$ equals $N\log_{10}|x_{m+1}|$ up to a bounded term, so the cost tends to

$$\frac{1}{2\log_{10}|x_{m+1}|},$$

which no longer contains $N$. More nodes then reduce the number of successive iterations but hardly the total number of solves. The gain is parallel work. The price is that the nearest nodes approach the real axis as $r\sin(\pi/N)\simeq\pi r/N$, which weakens the bound on the resolvent from part (b).

For crowding at the edge, take a wanted level at $|x_i|=e^{-\eta}$ and the first unwanted one at $|x_{m+1}|=e^{\eta}$. Then

$$q=\frac{1+e^{-N\eta}}{1+e^{N\eta}}=e^{-N\eta}.$$

Fast convergence needs $N\gtrsim1/\eta$, or a larger $m$ that moves $x_{m+1}$ outward.

For the radius, write $D_i=|E_i-c|$ and multiply numerator and denominator of $q_i$ by $a=r^N$:

$$q_i=\frac{a+D_i^N}{a+D_{m+1}^N},\qquad \frac{dq_i}{da}=\frac{D_{m+1}^N-D_i^N}{(a+D_{m+1}^N)^2}>0 .$$

At fixed centre a smaller circle converges faster, with the limit $(D_i/D_{m+1})^N$ as $r\to0$. That limit is of no practical use. For $r\ll D_i$ the individual terms of $f$ have size $r/D_i$ while their sum is $(r/D_i)^N$, so the result is a small remainder of cancelling terms and solve errors swamp it. Keeping the wanted levels inside guarantees $f_i\ge\tfrac12$.

## (f) Disilane

*Take an isolated Si$_2$H$_6$ molecule in a staggered geometry with tetrahedral bond angles and rounded bond lengths of 2.35 Å (Si–Si) and 1.48 Å (Si–H). Its Kohn–Sham matrices in the local density approximation (LDA) and the def2-TZVPD basis have dimension 140. Use $c=-11$ eV and $r=7$ eV. Predict the rate for the seven occupied valence levels with $m=7$, and compare it with actual iterations.*

**Solution.** The wanted levels run from $-14.10$ to $-7.23$ eV. The highest core level, at $-93.95$ eV, is far outside. The slowest wanted level is the highest occupied one (HOMO), and the first unwanted level is the lowest empty one (LUMO) at $-0.661$ eV:

$$x_7=\frac{-7.228+11}{7}=0.539,\qquad x_8=\frac{-0.661+11}{7}=1.477 .$$

For $N=8$, $x_7^8=0.0071$ and $x_8^8=22.65$, so

$$q=\frac{1.0071}{23.65}=0.0426 .$$

Iterations from a random start were run until all seven distances $s_i$ were below $10^{-6}$. The measured factor is that of the HOMO distance in the last step. The values listed belong to one start. Over twenty random starts the last measured factor lay up to about 3% below $q$ for $N=4$ and $8$, and up to about 8% below it for $N=16$.

- $N=4$: predicted $0.1883$, measured $0.1878$; 9 iterations, 18 block solves.
- $N=8$: predicted $0.0426$, measured $0.0424$; 5 iterations, 20 block solves.
- $N=16$: predicted $0.00195$, measured $0.00193$; 3 iterations, 24 block solves.

The measured factors lie slightly below $q$. In the last step $G$ is already small, so $s_i\simeq|g_i|$, and the components of $g_i$ on levels above the LUMO shrink by more than the factor $q$. The predicted cost per digit is 2.76, 2.92 and 2.95 block solves, against the large-$N$ value $1/(2\log_{10}1.477)=2.95$. The larger rise in the actual counts comes from rounding up to whole iterations.

For $N=4$ the summed Ritz error fell from $1.34\times10^{-5}$ to $4.3\times10^{-7}$ eV in one iteration, a factor of $0.032$. Part (d) bounds the factor for each term of the sum by $q^2=0.035$.

Reducing the radius to 5 eV at the same centre, with $N=8$ and $m=7$, lowers the prediction to $0.00330$; the measured factor is $0.00326$, and three iterations suffice instead of five. All seven levels remain inside. The nearest nodes move from $7\sin(\pi/8)=2.68$ eV to $1.91$ eV from the real axis.

## (g) Larger subspaces, inexact solves and the real case

*Is it worth doubling $m$ here? What limits the accuracy when the linear systems are solved only approximately? How firm are the numbers?*

**Solution.** With $m=14$, $N=8$ and $r=7$ eV, the first unwanted level moves to $|x_{15}|=1.732$ and $q$ falls to $0.0123$. Four iterations are needed instead of five, but each treats twice as many vectors: $4\times4\times14=224$ single-vector solves against $5\times4\times7=140$. These counts belong to one start, but the predicted rates point the same way: one decimal digit costs about 29 single-vector solves with $m=14$ and about 20 with $m=7$. Doubling does not pay here, because the empty levels lie close together. For this start the last measured factor, $0.0151$, exceeds $q$. This does not contradict part (c): $|g_i|$ shrinks at least by $q$, but $s_i$ also contains $(1+GG^\dagger)^{-1}$, which rises towards its final value while the components of the extra vectors decay.

Now let each solution carry a relative error $\tau$. The filter multiplies old errors by at most about $q$, but each iteration adds a new one of size $\epsilon\propto\tau$. Roughly, then, $e_{k+1}\le qe_k+\epsilon$, and the error levels off at no more than about $\epsilon/(1-q)$, however many iterations follow. Here $q$ is small, so the floor is close to $\epsilon$ itself. For independent random errors and $|x_i|\ll1$, each of the $N/2$ terms $r\zeta_j(z_jS-H)^{-1}Su_i$ has norm near one. Taking the real part reduces its error to $\tau/\sqrt2$, and the errors add in quadrature:

$$\epsilon\approx\frac2N\sqrt{\frac N2}\,\frac{\tau}{\sqrt2}=\frac{\tau}{\sqrt N}=0.35\,\tau\quad(N=8).$$

With random errors of $\tau=10^{-4}$ and $10^{-6}$ put into the solves ($N=8$, $m=7$, $r=7$ eV), the largest of the seven distances settled at $4.2\times10^{-5}$ and $4.2\times10^{-7}$. The floor is proportional to $\tau$ and close to the estimate. Errors of a real iterative solver need not be random, so the prefactor may differ.

For the given matrices $q$ is sharp, but the matrices are approximate. Going from def2-SVPD to def2-TZVPD moves the HOMO by $+0.01$ eV and the LUMO by $-0.15$ eV, and changes $q$ for $N=8$, $m=7$ from $0.038$ to $0.043$. One more diffuse $s$ and $p$ function on each Si, with one third of the smallest exponent already present for that angular momentum, lowers the LUMO by a further 0.09 eV and gives $0.046$. The rate for $m=14$ is less settled: the same functions raise it from $0.012$ to $0.020$, because $x_{15}$ belongs to a level above zero energy, where a finite basis only samples a continuum. Doubling $m$ then pays even less. In the def2-SVPD basis, replacing LDA by the PBE functional gives $0.034$, and stretching the Si–Si bond by 0.10 Å gives $0.046$. Exact Coulomb integrals with a finer grid, in place of density fitting, shift these two levels by less than 0.01 eV. For $N=8$ and $m=7$ all these values of $q$ lie between $0.034$ and $0.046$. The changes were made one at a time, so their effects may add up, and convergence with further diffuse functions has not been shown.

In a deposition reactor, at a rough 800 K, $k_BT=0.069$ eV is small against the Kohn–Sham gap of 6.6 eV, so integer occupations are safe. The isolated molecule leaves out collisions and the growing surface, and its Kohn–Sham levels are not measured removal energies. The wide gap of the molecule does not carry over to a semiconducting solid. Take a matrix with a gap of 1 eV, of the order of silicon's, in which both band edges occur, as in a large supercell. Keep $r=7$ eV and put the window edge at mid-gap. Then $\eta\approx0.5/7=0.071$, and $N=8$ with no extra vectors gives $q\approx e^{-0.57}=0.57$ instead of $0.04$. Recovering the molecular rate would take $N\approx\ln(1/0.0426)/0.071\approx44$ nodes (46 with the exact filter values), or extra vectors that push $x_{m+1}$ away from the edge. The gap that counts is that of the matrix being solved. The LDA Kohn–Sham gap of silicon is nearer 0.5 eV, which gives $q\approx0.75$. A primitive cell solved one $k$-point at a time sees only the levels at that $k$. In silicon these are separated by more than the indirect gap, so $q$ is smaller there. At a general $k$ the matrices are complex, so all $N$ solves are needed. The remaining computed values are in the numerical output.

## Values computed for the example and the checks

```
Disilane, LDA, def2-TZVPD; basis functions: 140
Si-Si and Si-H bond lengths: 2.35, 1.48 angstrom
circle centre, radius: -11.0, 7.0 eV
levels in circle (eV): -14.096 -12.519 -8.936 -8.936 -8.271 -8.271 -7.228
highest core level: -93.95 eV
lowest empty levels (eV): -0.661 -0.661 -0.634 -0.603 0.076 0.076 0.709 1.124
slowest wanted level: -7.228 eV, x = 0.5389
first unwanted level for m=7: x = 1.4770
first unwanted level for m=14: |x| = 1.7320
trace of the N=8 filter: 7.3079 (levels inside: 7)
filter N=4 at x=0.5,0.9,1.0,1.1,1.5: 0.94118 0.60383 0.50000 0.40583 0.16495
filter N=8 at x=0.5,0.9,1.0,1.1,1.5: 0.99611 0.69907 0.50000 0.31811 0.03755
filter N=16 at x=0.5,0.9,1.0,1.1,1.5: 0.99998 0.84367 0.50000 0.17873 0.00152
unshifted N=8 filter at x=0.99, 1.01: 12.94, -12.07
distance of N=8 nodes from real axis: 2.679 eV
N=4, m=7: q predicted 0.18830, last step measured 0.18782
  iterations to 1e-6: 9, block solves: 18, solves per decade: 2.76
  summed Ritz error: 1.342e-05 then 4.263e-07 eV
  its ratio: 0.03176, q squared: 0.03546
N=8, m=7: q predicted 0.04260, last step measured 0.04237
  iterations to 1e-6: 5, block solves: 20, solves per decade: 2.92
N=16, m=7: q predicted 0.00195, last step measured 0.00193
  iterations to 1e-6: 3, block solves: 24, solves per decade: 2.95
N=8, m=14: q predicted 0.01228, last step 0.01513, iterations 4
N=8, m=7, radius 5 eV: q predicted 0.00330, last step 0.00326, iterations 3
relative solve error 1e-04: subspace error floor 4.16e-05
relative solve error 1e-06: subspace error floor 4.16e-07
def2-TZVPD, LDA: HOMO -7.2277, LUMO -0.6613 eV, q(N=8,m=7) 0.04260
def2-SVPD, LDA: HOMO -7.2369, LUMO -0.5069 eV, q 0.03801
same, exact Coulomb, finer grid: HOMO -7.2359, LUMO -0.5111 eV, q 0.03813
same, PBE: HOMO -7.1767, LUMO -0.3701 eV, q 0.03443
same, Si-Si +0.10 angstrom: HOMO -7.1088, LUMO -0.7746 eV, q 0.04643
basis shift SVPD to TZVPD: HOMO +0.0092, LUMO -0.1544 eV
q(N=8,m=14) in SVPD and TZVPD: 0.01008, 0.01228
Kohn-Sham gap: 6.566 eV; kT at 800 K: 0.0689 eV
thermal occupation factor exp(-gap/2kT): 2.1e-21
```
